\section*{How Large Is the Kane Energy, and How Does It Scale?}

\section*{Question}

In many cubic semiconductors the conduction electrons at the zone centre are much lighter than free electrons. In k.p theory this lightness is governed by a momentum matrix element between the conduction and valence states, usually expressed as an energy, the Kane energy. How large should this energy be in a crystal such as GaAs, if all that is known is the lattice constant? Why does it vary so much less than the band gap, and what does this imply for the conduction mass?

\section*{Answer}

\subsection*{What the matrix element does to the mass}

I use Hartree atomic units, $\hbar=m=1$, and quote gaps and Kane energies in eV. The Hamiltonian is $H=p^2/2+V(\mathbf r)$ with a local potential, and spin-orbit coupling is left out. The crystal has the diamond or zinc-blende structure with cubic lattice constant $a$.

At the zone centre let $S$ be the conduction singlet, with energy $E_S$, and let $X,Y,Z$ be the top valence triplet, a gap $E_g$ below it. For a Bloch function $e^{ikx}u(\mathbf r)$, moving the exponential through $p_x$ replaces $p_x$ by $p_x+k$. The periodic part therefore obeys
\begin{equation}
\left(H+k\,p_x+\frac{k^2}{2}\right)u=E(k)\,u .
\end{equation}
Treat $k\,p_x$ as a perturbation of the nondegenerate level $S$. To second order in $k$,
\begin{equation}
E(k)=E_S+k\langle S|p_x|S\rangle+\frac{k^2}{2}
+k^2\sum_{n\ne S}\frac{|\langle n|p_x|S\rangle|^2}{E_S-E_n}.
\end{equation}
A half-turn about the $y$ axis through an atom is a symmetry of the crystal. It leaves $S$ unchanged and reverses $p_x$, so the linear term vanishes. Since $1/m^*=d^2E/dk^2$, with $m^*$ in units of the electron mass,
\begin{equation}
\frac1{m^*}=1+2\sum_{n\ne S}\frac{|\langle n|p_x|S\rangle|^2}{E_S-E_n}.
\label{eq:sum}
\end{equation}

States below $S$ make it lighter and states above make it heavier. Within the valence triplet only $X$ contributes. Half-turns about $x$, $y$ and $z$ multiply $p_xS$ by $+,-,-$. The same signs belong to $X$, whereas $Y$ has $-,+,-$ and $Z$ has $-,-,+$. Define
\begin{equation}
P=|\langle X|p_x|S\rangle|,\qquad E_P=2P^2 .
\end{equation}
If all other bands are neglected, equation (\ref{eq:sum}) becomes
\begin{equation}
\frac1{m^*}\simeq1+\frac{E_P}{E_g},
\qquad
m^*\simeq\frac{E_g}{E_g+E_P}.
\label{eq:mass}
\end{equation}
The expansion in $k$ requires $kP\ll E_g$, so this is the mass at the zone centre itself. It remains to find $P$.

\subsection*{Which free-electron states form the gap}

With $k_0=2\pi/a$, the reciprocal lattice vectors are $k_0$ times integer triples that are all even or all odd. At the zone centre the free-electron levels are therefore
\begin{equation}
\begin{aligned}
(000):&\quad 0, &&1\text{ wave},\\
\{111\}:&\quad \tfrac32k_0^2, &&8\text{ waves},\\
\{200\}:&\quad 2k_0^2, &&6\text{ waves}.
\end{aligned}
\end{equation}
The eight valence electrons per primitive cell fill four bands. The first comes from the constant wave. The next three, and the empty states just above them, come from the eight waves
\begin{equation}
e^{i\mathbf g\cdot\mathbf r},\qquad
\mathbf g=k_0(s_x,s_y,s_z),\qquad s_x,s_y,s_z=\pm1 .
\end{equation}

On each of these waves $p_x$ has the value $+k_0$ or $-k_0$, so $p_x^2=k_0^2$ throughout the shell. Any normalized state $S$ built from the shell then satisfies
\begin{equation}
\sum_{n\,\text{in shell}}|\langle n|p_x|S\rangle|^2
=\langle S|p_x^2|S\rangle=k_0^2 .
\label{eq:closure}
\end{equation}
The first equality holds because $p_x$ keeps $S$ inside the shell, where the states $n$ are complete. Thus $k_0$ is an upper bound on $P$ within this shell. Whether it is also the value of $P$ depends on how the strength is divided between the triplets.

\subsection*{Why one triplet receives all the strength}

Put the origin on an atom and divide the eight waves into two tetrahedra $T_+$ and $T_-$, according to the sign of $s_xs_ys_z$. Define
\begin{equation}
A_\pm=\frac12\sum_{T_\pm}e^{i\mathbf g\cdot\mathbf r},
\qquad
X_\pm=\frac12\sum_{T_\pm}s_xe^{i\mathbf g\cdot\mathbf r},
\end{equation}
with $Y_\pm$ and $Z_\pm$ formed in the same way from $s_y$ and $s_z$. These eight functions are orthonormal and span the shell. Because $p_x$ multiplies each wave by $k_0s_x$,
\begin{equation}
p_xA_\pm=k_0X_\pm .
\label{eq:pA}
\end{equation}

A half-turn reverses two of the signs $s$, so it maps each tetrahedron onto itself. It follows that $A_\pm$ are unchanged by all three half-turns, while $X_\pm$, $Y_\pm$ and $Z_\pm$ carry the three different sign patterns given above. The crystal potential can mix $A_+$ with $A_-$, and $X_+$ with $X_-$, but not members of different families. Threefold rotation about $[111]$ permutes the axes and gives the $X$, $Y$ and $Z$ families equal energies. The shell therefore splits into two singlets and two triplets.

In diamond the two atoms are identical, and inversion about the centre of their bond fixes the mixtures. It sends $\mathbf r$ to $\mathbf d-\mathbf r$, with $\mathbf d=(a/4)(1,1,1)$, and hence
\begin{equation}
e^{i\mathbf g\cdot\mathbf r}\to
e^{i\mathbf g\cdot\mathbf d}e^{-i\mathbf g\cdot\mathbf r},
\qquad
\mathbf g\cdot\mathbf d=\frac\pi2(s_x+s_y+s_z).
\end{equation}
On $T_+$ the sum of signs is $3$ or $-1$, and the phase factor is $-i$ in both cases. On $T_-$ the sum is $-3$ or $1$, and the factor is $i$. Replacing $\mathbf g$ by $-\mathbf g$ exchanges the tetrahedra and reverses $s_x$, which gives $X_\pm$ an additional minus sign:
\begin{equation}
\begin{aligned}
A_+&\to-iA_-, & A_-&\to iA_+,\\
X_+&\to iX_-, & X_-&\to-iX_+ .
\end{aligned}
\end{equation}

Let a singlet of parity $\eta=\pm1$ be $S_\eta=(A_++cA_-)/\sqrt2$. Inversion turns the bracket into $icA_+-iA_-$, which must equal $\eta A_++\eta cA_-$. The first coefficient gives $c=-i\eta$, and the second then agrees because $\eta^2=1$. Similarly, let a triplet member of parity $\zeta$ be $X_\zeta=(X_++dX_-)/\sqrt2$. Its bracket becomes $-idX_++iX_-$, so $d=i\zeta$. Thus
\begin{equation}
S_\eta=\frac{A_+-i\eta A_-}{\sqrt2},
\qquad
X_\zeta=\frac{X_++i\zeta X_-}{\sqrt2}.
\end{equation}
Applying equation (\ref{eq:pA}),
\begin{equation}
p_xS_\eta=k_0\frac{X_+-i\eta X_-}{\sqrt2}=k_0X_{-\eta}.
\end{equation}
The whole strength goes to the triplet of opposite parity and none to the other.

The gap of interest lies between states of opposite parity. An antibonding combination of $s$ orbitals on the two atoms changes sign under bond inversion, so the conduction singlet is odd. Inversion turns a $p$ orbital on one atom into minus the same orbital on the other. The even combination is therefore the difference of the two orbitals. For $p$ orbitals along the bond, it puts lobes of equal sign between the atoms, as bonding requires. With this ordering, the weak-potential result for the diamond structure is
\begin{equation}
P=k_0,\qquad E_P=2k_0^2,
\end{equation}
or, with units restored,
\begin{equation}
E_P=\frac{2}{m}\left(\frac{2\pi\hbar}{a}\right)^2 .
\label{eq:estimate}
\end{equation}
This is four times the kinetic energy of a free electron with wave number $2\pi/a$.

\subsection*{The size for GaAs}

The lattice constant of GaAs is roughly $5.7$ \AA. I take the rounded length $a=10.7$ bohr, or $5.66$ \AA. Then
\begin{align}
k_0&=\frac{2\pi}{10.7}=0.5872\ \text{bohr}^{-1},\\
E_P&=2(0.5872)^2=0.6896\ \text{hartree}=18.8\ \text{eV}.
\end{align}
The estimate is therefore about 19 eV. It takes over the diamond result for a polar crystal, and it assumes a weak potential. Both assumptions need examination.

\subsection*{Why the gap can change while $E_P$ hardly does}

The gap is a splitting produced by the potential, whereas $P$ is set by the wavelength of the states. The effect of the $(220)$ potential within the shell shows the difference. Let $v_{220}$ be its Fourier coefficient. Two waves of the same tetrahedron differ by a vector of type $(220)$, so each wave is coupled to its three partners with strength $v_{220}$. In $A_\pm$ the three partners add. In $X_\pm$ the four signs $s_x$ sum to zero, so the three partners of a wave sum to minus its own sign. The first-order shifts are
\begin{equation}
\delta E_A=3v_{220},\qquad
\delta E_X=-v_{220},\qquad
\delta E_g=4v_{220}.
\label{eq:gap}
\end{equation}
Waves on different tetrahedra differ by vectors of type $(200)$ or $(222)$. For these $\mathbf G\cdot\mathbf d$ is an odd multiple of $\pi$, and the contributions of two identical atoms cancel. The potential thus moves the gap at first order, while symmetry keeps the states within the shell, and hence $P$, fixed.

Mixing with other shells does change $P$, but gently. Write $S=S_{\rm in}+S_{\rm out}$ and $X=X_{\rm in}+X_{\rm out}$, where ``in'' denotes the part in the $\{111\}$ shell. Since $p_x$ is diagonal in plane waves,
\begin{equation}
\langle X|p_x|S\rangle
=\langle X_{\rm in}|p_x|S_{\rm in}\rangle
+\langle X_{\rm out}|p_x|S_{\rm out}\rangle .
\end{equation}
There are no cross terms. Normalization reduces the first term by an amount quadratic in the outside amplitudes, and the second term is also quadratic in them. A weak admixture therefore changes $P$ only at second order in its amplitude. For a potential of realistic strength the admixture is not weak. In the model of the next subsection, at a gap of 1.5 eV, only about 70 percent of the weight of $S$ and of $X$ lies in the shell; the first term falls to about $0.70\,k_0$ and the second adds about $0.33\,k_0$. There $P$ stays near $k_0$ because the outside term slightly more than replaces what the shell term loses, not because either change is small.

\subsection*{A test with a finite potential}

A plane-wave calculation shows what these corrections amount to. With the origin at a bond centre, the model potential has Fourier coefficients $v(|\mathbf G|)\cos(\mathbf G\cdot\mathbf d/2)$. The form factors $v$ are round numbers, $-0.11$ hartree for $(111)$ and $0.03$ hartree for $(311)$; the $(220)$ value is adjusted to give a chosen gap. This is a model crystal of suitable size, not a fitted description of GaAs. Its gap $E_g$ is always the one at the zone centre; at all four gaps used below the model has lower empty states elsewhere in the zone (only marginally, at $L$, for 0.5 eV), so it is not a direct-gap semiconductor. Its potential is not weak: the $(111)$ form factor corresponds to about 3 eV, or 2.1 eV after the structure factor $1/\sqrt2$, while the $\{111\}$ and $\{200\}$ shells are separated by $k_0^2/2$, or 4.7 eV.

The results, with the last column taken from equations (\ref{eq:mass}) and (\ref{eq:estimate}), are
\[
\begin{array}{cccc}
E_g\ (\text{eV}) & E_P\ (\text{eV}) & m^*\ \text{(bands)} & m^*\ \text{(estimate)}\\
0.5&20.1&0.0243&0.0260\\
1.0&20.0&0.0476&0.0506\\
1.5&20.0&0.0699&0.0740\\
2.0&20.0&0.0914&0.0963
\end{array}
\]
The band masses come from finite differences of the computed energies, independently of the k.p sum. The estimated $E_P$ is about 6 percent below the model value, and the estimated masses are 5 to 7 percent above the band masses.

While the gap grows fourfold, $E_P$ varies by 0.6 percent. The required $v_{220}$ rises from $-0.0027$ to $0.0117$ hartree. Equation (\ref{eq:gap}) predicts a gap change of $4\times0.0144=0.0576$ hartree, or 1.57 eV, close to the actual 1.5 eV. The gap is already positive at the slightly negative value of $v_{220}$, so coupling to other shells also contributes to it. Changing the $(111)$ form factor to $-0.10$ or $-0.12$ hartree, with the gap held at 1.5 eV, gives $E_P=19.9$ and $20.0$ eV. At these strengths the valence triplet is even and the lowest empty zone-centre state is the odd singlet, as assumed above. A very weak potential has a different order. Equation (\ref{eq:gap}) gives both triplets the same first-order shift, and when all form factors of the 1.5 eV model are scaled by a factor $\lambda\le0.1$, the odd triplet lies between the valence triplet and the odd singlet. The limit $P\to k_0$ then refers to the odd singlet and the even triplet, and it is approached as $P/k_0-1\approx0.18\lambda^2$.

Why is the model value above 18.8 eV? The odd singlet cannot contain the constant plane wave, which is even. Every other wave has $p^2\ge3k_0^2$. Cubic symmetry gives $\langle S|p_x^2|S\rangle=\langle S|p^2|S\rangle/3$, so the total strength $2\langle S|p_x^2|S\rangle$ cannot be smaller than $2k_0^2$. At a gap of 1.5 eV it is 20.7 eV. The valence triplet takes 20.0 eV of this, leaving 0.7 eV for other states. The bound applies to the total strength only; that the valence triplet keeps enough of it to exceed $2k_0^2$ is a numerical result for this model.

The same numbers show why the other bands can be neglected in this model:
\begin{equation}
\frac1{m^*}=1+\frac{20.00}{1.5}-0.038=14.30 .
\end{equation}
The remote contribution, $-0.038$, is small because little strength remains and because it is divided by large energy differences.

\subsection*{What polarity changes}

In zinc blende the two atoms differ, and bond inversion is no longer a symmetry. The odd singlet can mix with the even one, and likewise the triplets. Within the shell, equation (\ref{eq:closure}) still fixes the total strength, but it may now be divided between the valence triplet and the higher one. Then $P\le k_0$, and equation (\ref{eq:estimate}) is an upper bound within the shell, no longer a derived value.

I add an antisymmetric potential $i\,v_A\sin(\mathbf G\cdot\mathbf d/2)$ to the model, with $v_A=0.03$ hartree for $(111)$ and $0.02$ hartree for $(200)$, and retune the gap to 1.5 eV. The Kane energy falls from 20.0 to 18.7 eV, and the mass rises from 0.0699 to 0.0745. The remote term changes only from $-0.038$ to $-0.049$. Apart from the valence triplet, every state coupled to the singlet lies above it, so a triplet a distance $\Delta$ higher can hold at most $0.049\,\Delta$ of strength. To absorb the lost 1.3 eV it would need $\Delta\gtrsim26$ eV, far more than the splittings within the shell, so division between the two triplets of the shell is not the main cause of the fall. Without inversion the singlet may also contain the constant wave, which carries no momentum, and the lower bound on the total strength no longer applies; in the polar model the constant wave holds about 8 percent of the singlet, the total strength drops from 20.7 to 19.5 eV, which is nearly all of the fall in $E_P$, and the next triplet, about 2.5 eV above the singlet, takes only 0.03 eV. The near coincidence of 18.7 eV with the estimate is a cancellation in this model: the finite potential raises $E_P$ and the polar part lowers it by a similar amount. It should not be read as the accuracy of the method. Nor is the model the real crystal: the measured GaAs mass of about 0.067 and low-temperature gap of about 1.52 eV, put into equation (\ref{eq:mass}), give $E_P\approx21$ eV with spin-orbit coupling and remote bands neglected, so the estimate gives the scale of $E_P$ in GaAs but falls below it. Including the spin-orbit splitting of about 0.34 eV raises this figure to about 22.5 eV. The values commonly fitted to experiment in multiband k.p models are larger still, about 26 to 29 eV, and the upper ones go with a remote term of about $-4$ in $1/m^*$. Against these the estimate is roughly a third too low, and the negligible remote term found above is a property of the local model potential, not an established property of GaAs.

\subsection*{How far the constancy and proportionality extend}

Between compounds the lattice constant changes too, and equation (\ref{eq:estimate}) gives
\begin{equation}
\frac{dE_P}{E_P}=-2\frac{da}{a}.
\end{equation}
For $a=10$, 11 and 12 bohr the estimates are 21.5, 17.8 and 14.9 eV. This range of lengths roughly covers the common semiconductors from silicon to the heavier III--V compounds. The estimate thus falls by about 30 percent across it, whereas gaps can differ severalfold. In this sense the estimated $E_P$ varies less than the gap; it is not a universal number. The dependence on $a$ is a property of the estimate. Polarity and the strength of the potential also differ between real compounds, and their effect on $E_P$ can outweigh this trend.

For the mass, take the logarithm of equation (\ref{eq:mass}), $\ln m^*=\ln E_g-\ln(E_g+E_P)$, and differentiate:
\begin{align}
d\ln m^*
&=\frac{dE_g}{E_g}-\frac{dE_g+dE_P}{E_g+E_P}\nonumber\\
&=\frac{E_P}{E_g+E_P}
\left(\frac{dE_g}{E_g}-\frac{dE_P}{E_P}\right)\nonumber\\
&=\frac{E_P}{E_g+E_P}
\left(\frac{dE_g}{E_g}+2\frac{da}{a}\right).
\end{align}
For $E_g\ll E_P$ the prefactor approaches one, and within the estimate $m^*\propto E_ga^2$. At fixed $a$ the mass is then proportional to the gap, with slope
\begin{equation}
m^*\simeq\frac{E_g}{2k_0^2}\simeq\frac{E_g}{19\ \text{eV}}
\end{equation}
for the GaAs length. At larger gaps it grows somewhat more slowly than the gap. Between 0.5 and 2.0 eV the model bands give a mean logarithmic slope of 0.955, and the estimate gives 0.946.

The proportionality between mass and gap requires $E_g\ll E_P$ and a Kane energy that hardly changes with the gap. It was tested here only for gaps from 0.5 to 2.0 eV and at one lattice constant. It also needs modification when spin-orbit coupling splits the valence triplet by an amount comparable with the gap, because a single energy denominator no longer describes all three valence states. Finally, it concerns the zone-centre singlet. If the lowest conduction states lie elsewhere in the zone, their mass is not given by this argument.

\section*{Values computed for the example and the checks}
\begin{verbatim}
lattice constant: 10.7 bohr = 5.662 angstrom
k0 = 2 pi/a: 0.5872 1/bohr
estimated Kane energy: 0.6896 hartree = 18.77 eV
estimate at a = 10 bohr: 21.49 eV
estimate at a = 11 bohr: 17.76 eV
estimate at a = 12 bohr: 14.92 eV
weak limit, singlet 1: P^2/k0^2 to the two triplets 1.00004, 9.8e-22
weak limit, singlet 2: P^2/k0^2 to the two triplets 0.99998, 1.3e-22
form factors: V(111) = -0.11, V(311) = 0.03 hartree
plane waves: 229
parities of valence triplet and conduction singlet: +1, +1, +1, -1
gap 0.5 eV: V(220) = -0.00274 hartree, E_P = 20.08 eV
  band mass 0.0243, estimated mass 0.0260 m_e
  1/m*: finite difference 41.126, k.p sum 41.128, remote part -0.037 1/m_e
gap 1.0 eV: V(220) = 0.00200 hartree, E_P = 20.04 eV
  band mass 0.0476, estimated mass 0.0506 m_e
  1/m*: finite difference 21.003, k.p sum 21.003, remote part -0.037 1/m_e
gap 1.5 eV: V(220) = 0.00680 hartree, E_P = 20.00 eV
  band mass 0.0699, estimated mass 0.0740 m_e
  1/m*: finite difference 14.297, k.p sum 14.297, remote part -0.038 1/m_e
gap 2.0 eV: V(220) = 0.01166 hartree, E_P = 19.97 eV
  band mass 0.0914, estimated mass 0.0963 m_e
  1/m*: finite difference 10.946, k.p sum 10.946, remote part -0.039 1/m_e
relative spread of E_P in gap scan: 0.56 percent
log slope of mass against gap: bands 0.955, estimate 0.946
total strength 2<p_x^2> at 1.5 eV gap: 20.74 eV
V(111) = -0.10 hartree, gap 1.5 eV: E_P = 19.94 eV
V(111) = -0.12 hartree, gap 1.5 eV: E_P = 20.04 eV
polar form factors: V_A(111) = 0.03, V_A(200) = 0.02 hartree
polar crystal, gap 1.5 eV: V(220) = 0.00418 hartree, E_P = 18.72 eV
  polar band mass 0.0745 m_e, remote part of 1/m* -0.049 1/m_e
larger basis (531 waves): gap 1.500 eV, E_P = 20.00 eV
\end{verbatim}
